# Interface density and space-charge overlap in thin ionic multilayers: test program

```python
"""Conductivity along an alternating stack A/B/A/B of ionic conductors.

Result under test: with equal layers of thickness L and Debye length lam,
    R = sigma / sigma_bulk = 1 + M/h,   h = L/(2 lam),
where M is the integral of cosh(psi)-1 over half a layer (lengths in lam),
psi is the reduced potential from the material's own bulk value, and
psi = phi0 at every interface. Thick layers: M = 4 sinh(phi0/4)^2.
Thin layers: R tends to cosh(phi0). Overlap changes M only by a bounded
amount. The reference calculation solves Poisson's equation in both
materials together, without imposing phi0 at the interface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq, minimize_scalar

# Model parameters (SI units; free energies in eV)
temperature = 500.0
rel_permittivity = 7.0
site_density = 5.0e28
g_int = {"A": 0.75, "B": 0.35}
g_vac = {"A": 0.35, "B": 0.75}
mob_vac, mob_int = 4.0e-9, 1.0e-9

kT = const.k * temperature
kT_eV = kT / const.e
c_bulk = site_density * np.exp(-(g_int["A"] + g_vac["A"]) / (2 * kT_eV))
lam = np.sqrt(rel_permittivity * const.epsilon_0 * kT
              / (2 * const.e**2 * c_bulk))
lam_nm = lam * 1e9
delta_eV = ((g_int["A"] - g_vac["A"]) - (g_int["B"] - g_vac["B"])) / 2
phi0 = delta_eV / (2 * kT_eV)
sigma_bulk = const.e * c_bulk * (mob_vac + mob_int)

gauss_x, gauss_w = np.polynomial.legendre.leggauss(160)


def half_layer_integrals(s, edge):
    """Half thickness h and excess M when sinh(psi_mid/2) = s."""
    upper = np.arccosh(max(1.0, np.sinh(edge / 2) / s))
    u = 0.5 * upper * (gauss_x + 1)
    w = 0.5 * upper * gauss_w
    a = (s * np.cosh(u))**2
    return np.sum(w / np.sqrt(1 + a)), np.sum(w * 2 * a / np.sqrt(1 + a))


def excess(h, edge):
    """Excess M and mid-layer cosh(psi) for half thickness h."""
    top = np.log(np.sinh(edge / 2))
    low = min(0.0, top) - h - 10
    log_s = brentq(lambda q: half_layer_integrals(np.exp(q), edge)[0] - h,
                   low, top, xtol=1e-14)
    s = np.exp(log_s)
    return half_layer_integrals(s, edge)[1], 1 + 2 * s**2


def excess_isolated(edge):
    return 4 * np.sinh(edge / 4)**2


def psi_isolated(x, edge):
    return 4 * np.arctanh(np.tanh(edge / 4) * np.exp(-x))


def excess_cut(h, edge):
    """Isolated profile simply cut off at mid-layer."""
    return 2 * np.cosh(edge / 2) - 2 * np.cosh(psi_isolated(h, edge) / 2)


def densities(potential, material):
    """Vacancy and interstitial densities at zero anion potential."""
    vac = site_density * np.exp(-g_vac[material] / kT_eV - potential)
    inter = site_density * np.exp(-g_int[material] / kT_eV + potential)
    return vac, inter


def solve_stack(h):
    """Coupled Poisson solution; both half layers run from middle to contact."""
    def rhs(t, y):
        va, ia = densities(y[0], "A")
        vb, ib = densities(y[2], "B")
        return np.vstack([y[1], -h**2 * (va - ia) / (2 * c_bulk),
                          y[3], -h**2 * (vb - ib) / (2 * c_bulk)])

    def boundary(mid, contact):
        return np.array([mid[1], mid[3], contact[0] - contact[2],
                         contact[1] + contact[3]])

    t = 1 - (1 - np.linspace(0, 1, 301))**2
    bulk = {m: (g_int[m] - g_vac[m]) / (2 * kT_eV) for m in "AB"}
    mean_bulk = (bulk["A"] + bulk["B"]) / 2
    decay = np.exp(-h * (1 - t))
    guess = []
    for m in "AB":
        step = mean_bulk - bulk[m]
        guess += [bulk[m] + step * decay, step * h * decay]
    sol = solve_bvp(rhs, boundary, t, np.array(guess), tol=1e-7,
                    max_nodes=30000)
    assert sol.success, sol.message
    nodes, weights = np.polynomial.legendre.leggauss(4)
    width = np.diff(sol.x)
    points = sol.x[:-1, None] + 0.5 * width[:, None] * (nodes + 1)
    w = (0.5 * width[:, None] * weights).ravel()
    y = sol.sol(points.ravel())
    means = {m: [np.sum(w * c) for c in densities(y[k], m)]
             for m, k in (("A", 0), ("B", 2))}
    edge_a = bulk["A"] - sol.sol(1.0)[0]
    return means, edge_a


def layer_sigma(means, material, mv, mi):
    vac, inter = means[material]
    return const.e * (mv * vac + mi * inter)


# Coupled solution against the reduced integrals, for two mobility choices
worst = 0.0
for L_nm in (200.0, 50.0, 10.0, 2.0):
    h = L_nm / (2 * lam_nm)
    means, edge_a = solve_stack(h)
    assert abs(edge_a - phi0) < 1e-5
    R_formula = 1 + excess(h, phi0)[0] / h
    for mv, mi in ((mob_vac, mob_int), (1e-10, 7e-9)):
        sigma = 0.5 * sum(layer_sigma(means, m, mv, mi) for m in "AB")
        R_direct = sigma / (const.e * c_bulk * (mv + mi))
        worst = max(worst, abs(R_direct / R_formula - 1))
    if L_nm == 200.0:
        line = 1 + 8 * lam_nm / L_nm * np.sinh(phi0 / 4)**2
        assert abs(R_direct / line - 1) < 1e-4
    if L_nm == 10.0:
        sigma_A10 = layer_sigma(means, "A", mob_vac, mob_int)
        sigma_B10 = layer_sigma(means, "B", mob_vac, mob_int)
assert worst < 1e-4

# Thinning always raises R; overlap beats the cut profile; gain is bounded
for edge in (0.1, 1.0, phi0, 8.0, 12.0):
    previous = np.inf
    for h in np.geomspace(0.02, 6.0, 45):
        M, C = excess(h, edge)
        R = 1 + M / h
        assert R < previous and R < np.cosh(edge)
        previous = R
        assert M > excess_cut(h, edge)
        assert M - excess_isolated(edge) < 2 * (1 - np.exp(-edge / 2))

# Closed form for the cut profile against direct quadrature
for h in (0.3, 1.0, 3.0):
    direct = quad(lambda x: np.cosh(psi_isolated(x, phi0)) - 1, 0, h)[0]
    assert abs(direct / excess_cut(h, phi0) - 1) < 1e-8

# Rate of change of the excess with thickness
for h in (0.5, 1.0, 2.0):
    d = 1e-4
    (Mp, Cp), (Mm, Cm) = excess(h + d, phi0), excess(h - d, phi0)
    C = excess(h, phi0)[1]
    right = C - 1 + h * (Cp - Cm) / (4 * d)
    assert abs((Mp - Mm) / (2 * d) - right) < 1e-5 * (C + abs(right))

# Onset of overlap
gamma = np.tanh(phi0 / 4)
for ell in (10.0, 14.0):
    M, C = excess(ell / 2, phi0)
    onset = 8 * gamma**2 * np.exp(-ell) * (ell - 1)
    assert abs((M - excess_isolated(phi0)) / onset - 1) < 0.01
    assert abs((C - 1) / (32 * gamma**2 * np.exp(-ell)) - 1) < 0.01


def gain_peak_and_zero(edge):
    """Largest M/M_isolated, its L/lam, and the L/lam where M = M_isolated."""
    def ratio(ell):
        return excess(ell / 2, edge)[0] / excess_isolated(edge)
    best = minimize_scalar(lambda q: -ratio(q), bounds=(0.2, 8.0),
                           method="bounded", options={"xatol": 1e-7})
    zero = brentq(lambda q: ratio(q) - 1, 1e-3, best.x)
    return -best.fun, best.x, zero


# Weak-potential limit
weak = gain_peak_and_zero(0.02)
h_root = brentq(lambda q: q * np.tanh(q) - 1, 0.5, 2)
zero_root = brentq(lambda q: q - 1 - np.exp(-q), 0.5, 3)
assert abs(weak[0] - h_root) < 1e-3
assert abs(weak[1] - 2 * h_root) < 1e-2
assert abs(weak[2] - zero_root) < 1e-3

# Approach to the ceiling, and where the 1/L line meets it
h_thin = 0.005
drop = np.cosh(phi0) - (1 + excess(h_thin, phi0)[0] / h_thin)
assert abs(drop / (h_thin**2 * np.sinh(phi0)**2 / 3) - 1) < 0.01
meet = brentq(lambda q: 1 + 2 * excess_isolated(phi0) / q - np.cosh(phi0),
              1e-4, 10)
L_star = 1 / np.cosh(phi0 / 4)**2
assert abs(meet / L_star - 1) < 1e-8

print("INPUTS")
print(f"temperature {temperature:.0f} K; kT {kT_eV:.5f} eV")
print(f"relative permittivity {rel_permittivity:.1f}")
print(f"site density {site_density:.2e} m^-3")
for m in "AB":
    print(f"{m}: g_interstitial {g_int[m]:.2f} eV, g_vacancy {g_vac[m]:.2f} eV")
print(f"mobilities: vacancy {mob_vac:.1e}, interstitial {mob_int:.1e} m^2/(V s)")
print("DERIVED QUANTITIES")
print(f"bulk defect density {c_bulk:.4e} m^-3")
print(f"Debye length {lam_nm:.3f} nm")
print(f"bulk potential energy difference Delta {delta_eV:.3f} eV")
print(f"interface potential phi0 {phi0:.4f} (units kT/e)")
c_edge = c_bulk * np.exp(phi0)
print(f"interface majority density {c_edge:.4e} m^-3")
print(f"interface defect fraction of sites {c_edge / site_density:.3e}")
print(f"bulk conductivity {sigma_bulk:.4e} S/m")
print(f"isolated excess M_inf {excess_isolated(phi0):.4f} (units lambda)")
print(f"ceiling of R {np.cosh(phi0):.3f}")
print(f"ceiling conductivity {sigma_bulk * np.cosh(phi0):.4e} S/m")
print(f"1/L line meets ceiling at {L_star * lam_nm:.3f} nm")
print("THICKNESS SERIES (R, line, cut, mid: ratios to bulk)")
print("L/nm  L/lambda  sigma/(S/m)  R  1/L-line  cut  mid  M/M_inf")
for L_nm in (200, 100, 50, 30, 20, 10, 5, 2):
    h = L_nm / (2 * lam_nm)
    M, C = excess(h, phi0)
    R = 1 + M / h
    line = 1 + excess_isolated(phi0) / h
    cut = 1 + excess_cut(h, phi0) / h
    print(f"{L_nm:4d} {2 * h:8.3f} {sigma_bulk * R:12.4e} {R:8.3f} "
          f"{line:8.3f} {cut:8.3f} {C:8.3f} {M / excess_isolated(phi0):8.4f}")
print(f"10 nm: layer A {sigma_A10:.4e} S/m, layer B {sigma_B10:.4e} S/m")
print("OVERLAP GAIN OVER THE 1/L EXCESS")
print("phi0  peak M/M_inf  at L/lambda  gain zero at L/lambda  gain bound")
for edge in (0.02, phi0, 8.0, 12.0):
    peak, where, zero = gain_peak_and_zero(edge)
    bound = 2 / np.expm1(edge / 2)
    print(f"{edge:7.4f} {peak:9.5f} {where:9.4f} {zero:9.4f} {bound:11.5f}")
print(f"weak-limit roots: h {h_root:.5f}, L/lambda {zero_root:.5f}")
print(f"largest relative mismatch, coupled solution vs integrals: {worst:.1e}")
print("finished without a failed check")
```

Running it gives:

```
INPUTS
temperature 500 K; kT 0.04309 eV
relative permittivity 7.0
site density 5.00e+28 m^-3
A: g_interstitial 0.75 eV, g_vacancy 0.35 eV
B: g_interstitial 0.35 eV, g_vacancy 0.75 eV
mobilities: vacancy 4.0e-09, interstitial 1.0e-09 m^2/(V s)
DERIVED QUANTITIES
bulk defect density 1.4296e+23 m^-3
Debye length 7.635 nm
bulk potential energy difference Delta 0.400 eV
interface potential phi0 4.6418 (units kT/e)
interface majority density 1.4829e+25 m^-3
interface defect fraction of sites 2.966e-04
bulk conductivity 1.1452e-04 S/m
isolated excess M_inf 8.2831 (units lambda)
ceiling of R 51.871
ceiling conductivity 5.9404e-03 S/m
1/L line meets ceiling at 2.486 nm
THICKNESS SERIES (R, line, cut, mid: ratios to bulk)
L/nm  L/lambda  sigma/(S/m)  R  1/L-line  cut  mid  M/M_inf
 200   26.195   1.8695e-04    1.632    1.632    1.632    1.000   1.0000
 100   13.097   2.5938e-04    2.265    2.265    2.265    1.000   1.0000
  50    6.549   4.0570e-04    3.543    3.530    3.529    1.030   1.0051
  30    3.929   6.1342e-04    5.356    5.216    5.189    1.381   1.0332
  20    2.619   8.8512e-04    7.729    7.324    7.166    2.340   1.0640
  10    1.310   1.6659e-03   14.546   13.648   12.289    6.794   1.0710
   5    0.655   2.9168e-03   25.469   26.297   19.709   17.157   0.9673
   2    0.262   4.7597e-03   41.561   64.242   31.296   37.064   0.6414
10 nm: layer A 2.6622e-03 S/m, layer B 6.6962e-04 S/m
OVERLAP GAIN OVER THE 1/L EXCESS
phi0  peak M/M_inf  at L/lambda  gain zero at L/lambda  gain bound
 0.0200   1.19967    2.3993    1.2784   199.00167
 4.6418   1.07866    1.7197    0.7564     0.21775
 8.0000   1.02240    1.0783    0.3787     0.03731
12.0000   1.00391    0.5732    0.1498     0.00497
weak-limit roots: h 1.19968, L/lambda 1.27846
largest relative mismatch, coupled solution vs integrals: 2.8e-10
finished without a failed check
```
